Dear Hanna,

When the uniform (Kittel) mode of your yttrium iron garnet film is tuned through the resonance of the split ring, the two modes hybridise at the angular frequencies
\begin{equation}
\omega_\pm=\frac{\omega_c+\omega_m}{2}\pm\sqrt{\frac{(\omega_c-\omega_m)^2}{4}+g^2},\qquad
g=\frac12\sqrt{\eta\,\omega_c\,\omega_M}. \label{result}
\end{equation}
Here $\omega_c$ belongs to the bare ring, $\omega_m$ to the Kittel mode, and $\omega_M=\gamma\mu_0M_s$, with $\gamma>0$ and saturation magnetisation $M_s$. I derive this twice, first from a circuit and then from a Hamiltonian.

\section*{Common setup}

The film is a thin patch of volume $V$, magnetised along its normal $z$ by a static field $H_0>M_s$. Its demagnetising factors are 1 along $z$ and 0 in the plane, so the static internal field is $H_0-M_s$ and the precession is circular. The field of the ring is linearly polarised along the in-plane direction $x$ and has the same strength $h_0$ everywhere in the patch. The magnetic filling factor is
\begin{equation}
\eta=\frac{V h_0^2}{\int |\mathbf h|^2\,dV}=\frac{V}{V_c},\qquad V_c=\frac{1}{h_0^2}\int|\mathbf h|^2\,dV, \label{eta}
\end{equation}
where the integrals cover all space. Oscillating quantities vary as $e^{-i\omega t}$. The loss rates $\kappa$ (ring) and $\Gamma$ (film) are amplitude decay rates: a free amplitude falls as $e^{-\kappa t}$ or $e^{-\Gamma t}$. With these rates the cooperativity is
\begin{equation}
C=\frac{g^2}{\kappa\Gamma}. \label{coop}
\end{equation}
If $\kappa$ and $\Gamma$ were instead energy decay rates, each twice as large, the same quantity would read $4g^2/(\kappa\Gamma)$.

\section*{First derivation: the film as an inductance}

\textbf{Response of the film.} The magnetisation obeys $\dot{\mathbf M}=-\gamma\mu_0\,\mathbf M\times\mathbf H$. Insert $\mathbf M=(m_x,m_y,M_s)$ and $\mathbf H=(h_0,0,H_0-M_s)$ and keep first-order terms:
\begin{equation}
\dot m_x=-\omega_m m_y,\qquad \dot m_y=\omega_m m_x-\omega_M h_0,\qquad \omega_m=\gamma\mu_0(H_0-M_s).
\end{equation}
Eliminating $m_y$ gives $\ddot m_x+\omega_m^2m_x=\omega_m\omega_Mh_0$, hence
\begin{equation}
m_x=\chi h_0,\qquad \chi(\omega)=\frac{\omega_m\omega_M}{\omega_m^2-\omega^2}. \label{chi}
\end{equation}

\textbf{Flux in the ring.} Let the ring have inductance $L$, capacitance $C_r$ and current $I$. Its magnetic energy without the film fixes $LI^2=\mu_0\int|\mathbf h|^2dV$. By reciprocity of mutual inductance, a moment $p$ along $x$ in the patch sends the flux $\mu_0ph_0/I$ through the ring. With $p=V\chi h_0$ the total flux is
\begin{equation}
\Phi=LI+\frac{\mu_0V\chi h_0^2}{I}=LI\,(1+\eta\chi).
\end{equation}

\textbf{Resonance.} The film thus turns $L$ into $L(1+\eta\chi)$. With $\omega_c^2=1/(LC_r)$, the lossless ring resonates when
\begin{equation}
\omega^2\,[1+\eta\chi(\omega)]=\omega_c^2 .
\end{equation}
Inserting $\chi$ and multiplying out yields
\begin{equation}
(\omega^2-\omega_c^2)(\omega^2-\omega_m^2)=\eta\,\omega_M\omega_m\,\omega^2. \label{quartic}
\end{equation}
Divide by the sums of frequencies:
\begin{equation}
(\omega-\omega_c)(\omega-\omega_m)=\frac{\eta\,\omega_M\omega_m\,\omega^2}{(\omega+\omega_c)(\omega+\omega_m)} .
\end{equation}
For $\omega$ and $\omega_m$ close to $\omega_c$, the right side becomes $\eta\omega_M\omega_c/4=g^2$ to leading order. The remaining quadratic equation has the two roots in (\ref{result}).

At the crossing, $\omega_m=\omega_c$, this last step is not needed. Equation (\ref{quartic}) then reads $\omega^2-\omega_c^2=\pm2g\omega$, and its positive roots are
\begin{equation}
\omega_\pm=\sqrt{\omega_c^2+g^2}\pm g. \label{crossing}
\end{equation}
Their separation is $2g$ for any $g$.

\textbf{Cooperativity.} Damping $-\Gamma m_x$ and $-\Gamma m_y$ in the equations of motion replaces $\omega$ by $\omega+i\Gamma$ in $\chi$. At $\omega=\omega_m$ and for $\Gamma\ll\omega_m$ this gives $\chi=i\omega_M/(2\Gamma)$. The voltage $-i\omega L\eta\chi I$ is then in phase with the current, and the film acts as a resistance
\begin{equation}
\Delta R=\frac{\omega_cL\,\eta\,\omega_M}{2\Gamma}
\end{equation}
at $\omega=\omega_m=\omega_c$. The ring's own resistance $R$ sets $\kappa=R/(2L)$. Therefore
\begin{equation}
\frac{\Delta R}{R}=\frac{\eta\,\omega_c\omega_M}{4\kappa\Gamma}=\frac{g^2}{\kappa\Gamma}=C .
\end{equation}
The cooperativity is the resistance added by the film, in units of the resistance the ring already has.

\section*{Second derivation: photons and magnons}

\textbf{The ring.} Write the flux density of the ring mode at the patch as $B_x=B_v(a+a^\dagger)$, with $[a,a^\dagger]=1$. In the ground state $\langle(a+a^\dagger)^2\rangle=1$, and the magnetic energy is half of the zero-point energy $\hbar\omega_c/2$:
\begin{equation}
\frac{B_v^2V_c}{2\mu_0}=\frac{\hbar\omega_c}{4}\quad\Rightarrow\quad B_v=\sqrt{\frac{\mu_0\hbar\omega_c}{2V_c}} .
\end{equation}

\textbf{The film.} Let $N$ spins of size $s$ form one total spin $S=Ns$ with moment $-\gamma\hbar\mathbf S$, so that $M_sV=\gamma\hbar Ns$. The moment points along $+z$ and the spin along $-z$. The Holstein--Primakoff form for few excitations, $\langle b^\dagger b\rangle\ll2S$, is
\begin{equation}
S_z=-S+b^\dagger b,\qquad S_x=\sqrt{\frac S2}\,(b+b^\dagger).
\end{equation}
Each magnon lowers $M_z$ by $\gamma\hbar/V$. In the static energy $V(-\mu_0H_0M_z+\mu_0M_z^2/2)$ this costs $\gamma\hbar\mu_0(H_0-M_s)=\hbar\omega_m$ to first order.

\textbf{The coupling.} The energy of the moment in the field of the ring is $+\gamma\hbar S_xB_x$. Apart from constants,
\begin{equation}
\frac{\mathcal H}{\hbar}=\omega_ca^\dagger a+\omega_mb^\dagger b+g\,(a+a^\dagger)(b+b^\dagger), \label{ham}
\end{equation}
\begin{equation}
g=\gamma B_v\sqrt{\frac{Ns}{2}}=\frac{\gamma}{2}\sqrt{\frac{\mu_0\hbar\omega_c\,s\,N}{V_c}} . \label{gN}
\end{equation}
At fixed $\omega_c$, $V_c$ and $s$ the coupling grows as $\sqrt N$. Inserting $\gamma\hbar Ns=M_sV$ under the root turns (\ref{gN}) into $g=\frac12\sqrt{\eta\omega_c\omega_M}$.

\textbf{The modes.} For $g\ll\omega_c$ and $\omega_m$ near $\omega_c$, drop the terms $ab$ and $a^\dagger b^\dagger$, which rotate at $\omega_c+\omega_m$. The remaining Hamiltonian conserves $a^\dagger a+b^\dagger b$, and in the space of one excitation it is the matrix
\begin{equation}
\hbar\begin{pmatrix}\omega_c&g\\ g&\omega_m\end{pmatrix}.
\end{equation}
Its eigenvalues are $\hbar\omega_\pm$ from (\ref{result}).

\textbf{Cooperativity.} With damping and a drive $Fe^{-i\omega t}$ on the ring, the mean amplitudes follow
\begin{equation}
\dot a=-(i\omega_c+\kappa)a-igb+Fe^{-i\omega t},\qquad \dot b=-(i\omega_m+\Gamma)b-iga .
\end{equation}
At $\omega=\omega_c=\omega_m$ the steady state has $b=-iga/\Gamma$, and so
\begin{equation}
|a|=\frac{|F|}{\kappa+g^2/\Gamma}=\frac{|F|}{\kappa\,(1+C)} .
\end{equation}
The film lowers the amplitude in the ring by the factor $1+C$, as a resistance $R(1+C)$ does in the first derivation. Without the drive, and again at $\omega_m=\omega_c$, the mode frequencies are
\begin{equation}
\omega=\omega_c-\frac{i(\kappa+\Gamma)}{2}\pm\sqrt{g^2-\frac{(\kappa-\Gamma)^2}{4}} .
\end{equation}
Their real parts separate when $g>|\kappa-\Gamma|/2$.

\section*{What each route assumes}

Both routes take over the common setup: normal magnetisation, a uniform linearly polarised field across the patch, no in-plane demagnetising field, and a film that moves as one macrospin. Both need small precession angles, and both reach (\ref{result}) for $\omega_m$ near $\omega_c$ and $g\ll\omega_c$.

The \emph{circuit route} further assumes a lumped ring, with a quasi-static field proportional to one current, and reciprocity. It needs no quantum mechanics and no spin count: $M_s$ enters as a given number.

The \emph{Hamiltonian route} needs no circuit elements, but assumes a single quantised mode, fully aligned spins and the rotating-wave step. It also leaves out a term quadratic in the film's magnetisation. That term can be identified from the circuit. The current follows from $LI=\Phi-\Phi_m$, where $\Phi_m$ is the flux sent by the film, so the magnetic energy $LI^2/2$ is a complete square:
\begin{equation}
\frac{\hbar\omega_c}{4}\Big[(a+a^\dagger)+\frac{2g}{\omega_c}(b+b^\dagger)\Big]^2 .
\end{equation}
Its cross term is the coupling in (\ref{ham}), and its last term is $(\hbar g^2/\omega_c)(b+b^\dagger)^2$. With this term added and no rotating-wave step, the equations of motion give
\begin{equation}
(\omega^2-\omega_c^2)\Big(\omega^2-\omega_m^2-\frac{4g^2\omega_m}{\omega_c}\Big)=4g^2\omega_c\omega_m ,
\end{equation}
which rearranges to (\ref{quartic}). The two routes then agree before any near-resonance step.

\section*{Numbers for a model film}

All parameters here are assumed, so the results belong to the model and not to your sample. Take $\mu_0M_s=$ 0.2 T, a $g$-factor of 2, a square patch of side 1 mm and thickness 5 µm, $V_c=$ 5 mm$^3$ and $\omega_c/2\pi=$ 5 GHz. Then $\omega_M/2\pi=$ 5.60 GHz and $\eta=$ 0.100 percent, and
\begin{equation}
\frac{g}{2\pi}=83.7\ \text{MHz}.
\end{equation}
The modes cross at $\mu_0H_0=\mu_0M_s+\omega_c/\gamma=$ 0.379 T, where without losses they are 167 MHz apart. Counted in spins of size $1/2$, the coupling per spin is $g/(2\pi\sqrt N)=$ 0.286 Hz.

With assumed loss rates $\kappa/2\pi=$ 20 MHz and $\Gamma/2\pi=$ 5 MHz, the cooperativity is $C=$ 70.0, and $g$ exceeds $|\kappa-\Gamma|/2$, so the split is resolved in the real parts of the mode frequencies. Doubling the film thickness at fixed $V_c$, $\kappa$ and $\Gamma$ doubles $N$; it multiplies $g$ by $\sqrt2$ and $C$ by 2.

Away from the crossing, at $\omega_m/2\pi=$ 5.1 GHz, the two forms of the dispersion compare as follows.

\begin{center}
\begin{tabular}{lcc}
 & lower mode (GHz) & upper mode (GHz)\\
\hline
Equation (\ref{result}) & 4.9525 & 5.1475\\
Equation (\ref{quartic}) & 4.9525 & 5.1489\\
\end{tabular}
\end{center}

For this model they agree to better than one part in a thousand. To obtain $g$ from your own data, tune $H_0$ to $\omega_m=\omega_c$ and find the separation $D$ of the real parts of the two mode frequencies. For $g>|\kappa-\Gamma|/2$ the damped mode frequencies above give $D=2\sqrt{g^2-(\kappa-\Gamma)^2/4}$, so that
\begin{equation}
g=\frac12\sqrt{D^2+(\kappa-\Gamma)^2} .
\end{equation}
Equation (\ref{result}) then gives the filling factor as $\eta=4g^2/(\omega_c\omega_M)$.

Yours,

Martin